# Faulted loops and {311} rods: the thin-core assumption

## 1. Result and conventions

- Circular interstitial loop, radius $r$, Burgers vector $b$ normal to the loop plane, isotropic infinite crystal, no applied stress.
- $\mu$: shear modulus. $\nu$: Poisson ratio. $\gamma$: fault energy per area. $\Omega$: volume per atom. $r_0$: core parameter.
- Energies are counted from the perfect crystal with the same number of atoms.

Loop energy and number of inserted atoms:

$$E=\pi r^2\gamma+\frac{\mu b^2 r}{2(1-\nu)}\,(L-1),\qquad L=\ln\frac{8r}{r_0},\qquad n=\frac{\pi r^2 b}{\Omega}. \tag{1}$$

Differentiate both with respect to $r$. The derivative of $r(L-1)$ is $L$, so

$$E_f=\frac{dE}{dn}=\frac{\gamma\Omega}{b}+\frac{B}{r}\,L,\qquad B=\frac{\mu b\,\Omega}{4\pi(1-\nu)}. \tag{2}$$

- Dilute interstitials at concentration $C$ have chemical potential $kT\ln S$, with $S=C/C^*$ and $C^*$ the equilibrium value beside perfect crystal.
- Leave out the loop's own entropy. Exchange equilibrium then requires $kT\ln S=E_f$:

$$S(r)=\exp\!\left(\frac{E_f}{kT}\right).$$

- Large faulted loop: $E_f\to\gamma\Omega/b$.
- Large unfaulted prismatic loop ($\gamma=0$): $E_f\to0$ and $S\to1$.

**Assumption examined here:** the dislocation core is thin compared with the loop, $r_0\ll r$. It is tested at the crossover with model {311} rods, which for the assumed parameters of section 4 falls at $r=$ 2.82 $r_0$.

## 2. Where the assumption enters

### Elastic energy of an opening

Describe the loop by the thickness $u(\mathbf x)$ of matter inserted at the plane $z=0$. By mirror symmetry each half-crystal is displaced by $w=u/2$ at the plane, with no shear traction.

For one Fourier component, $w\cos kx$ at the surface of the half-space $z>0$, the displacements are

$$u_z=w\left[1+\frac{kz}{2(1-\nu)}\right]e^{-kz}\cos kx,$$

$$u_x=\frac{w\,(kz-1+2\nu)}{2(1-\nu)}\,e^{-kz}\sin kx .$$

- They satisfy the equilibrium equation $(1-2\nu)\nabla^2\mathbf u+\nabla(\nabla\!\cdot\mathbf u)=0$.
- The shear stress vanishes at $z=0$.
- The normal stress there is $\sigma_{zz}=-\mu k w\cos kx/(1-\nu)$: a pressure in phase with $w$.

Put $w=u/2$. The stored energy is half of pressure times opening, integrated over the plane:

$$E_{el}=\frac{\mu}{4(1-\nu)}\int\frac{d^2k}{(2\pi)^2}\;k\,|\hat u(\mathbf k)|^2. \tag{3}$$

### Sharp edge

For $u=b$ inside the circle and $u=0$ outside,

$$\hat u=2\pi b\,\frac{r J_1(kr)}{k}.$$

Insert this in (3) and set $t=kr$:

$$E_{el}=\frac{\mu b^2 r}{2(1-\nu)}\;\pi\!\int_0^\infty J_1(t)^2\,dt .$$

At large $t$ the average of $J_1^2$ over an oscillation tends to $1/(\pi t)$. The integral therefore diverges logarithmically. A core width has to cut it off, and $r_0$ in (1) stands for that width.

### Spread edge

Take a definite core: smear the step with the normalised kernel

$$P(\rho)=\frac{\zeta}{2\pi(\rho^2+\zeta^2)^{3/2}},\qquad \hat P(k)=e^{-k\zeta}.$$

- $\zeta$ is the core half-width.
- $\hat P(0)=1$, so the inserted volume stays $\pi r^2b$ and $n$ in (1) is unchanged.
- Premise for the fault: its energy is charged as $\gamma\int (u/b)\,dA=\gamma\pi r^2$. This term is unchanged too.

The energy now contains $e^{-2k\zeta}$. With $c=2\zeta$ and $\varepsilon=c/r$:

$$E_{el}=\frac{\mu b^2 r}{2(1-\nu)}\,G(\varepsilon),\qquad G(\varepsilon)=\pi\int_0^\infty J_1(t)^2e^{-\varepsilon t}\,dt. \tag{4}$$

The thin-core assumption replaces $G$ by its leading terms at small $\varepsilon$. The next section finds these terms and the one after them.

## 3. The first correction

### Closed form of $G$

Neumann's addition theorem gives

$$J_1(t)^2=\frac1\pi\int_0^\pi J_0\!\left(2t\sin\tfrac\theta2\right)\cos\theta\,d\theta .$$

The Laplace transform of $J_0(\alpha t)$ is $1/\sqrt{\varepsilon^2+\alpha^2}$. Hence

$$G=\int_0^\pi\frac{\cos\theta\,d\theta}{\sqrt{\varepsilon^2+4\sin^2(\theta/2)}} .$$

Substitute $\theta=\pi-2\varphi$ and write $s=\sqrt{4+\varepsilon^2}$, $m=4/s^2$. The root becomes $D=s\sqrt{1-m\sin^2\varphi}$, and $\cos\theta=(2+\varepsilon^2-D^2)/2$. With complete elliptic integrals $K(m)$ and $\mathcal E(m)$ of parameter $m$,

$$G=\frac{2+\varepsilon^2}{s}\,K(m)-s\,\mathcal E(m). \tag{5}$$

### Expansion

Let $m'=1-m=\varepsilon^2/s^2$ and $\Lambda=\tfrac12\ln(16/m')$. Near $m=1$,

$$K=\Lambda+\frac{\Lambda-1}{4}m'+\dots,\qquad \mathcal E=1+\frac12\left(\Lambda-\frac12\right)m'+\dots$$

With $\ell=\ln(8/\varepsilon)$ one has $\Lambda=\ell+\varepsilon^2/8+\dots$ and $m'=\varepsilon^2/4+\dots$. To order $\varepsilon^2$, logarithms included:

- $K=\ell+\varepsilon^2(\ell+1)/16$
- $\mathcal E=1+\varepsilon^2(2\ell-1)/16$
- $(2+\varepsilon^2)/s=1+3\varepsilon^2/8$
- $s=2+\varepsilon^2/4$

Insert these in (5):

$$G=\ell-2+\frac{\varepsilon^2}{16}(3\ell-1)+\dots \tag{6}$$

### Matching $r_0$

The leading part must equal $L-1$ of (1):

$$\ln\frac{8r}{c}-2=\ln\frac{8r}{r_0}-1\quad\Rightarrow\quad c=\frac{r_0}{e},\qquad \zeta=\frac{r_0}{2e}.$$

So $\ell=L+1$ and $\varepsilon=r_0/(e\,r)$. The energy with its first correction is

$$E=\pi r^2\gamma+\frac{\mu b^2r}{2(1-\nu)}\left[L-1+\frac{r_0^2}{16e^2r^2}(3L+2)\right]. \tag{7}$$

### Correction to $E_f$

The added term in $E$ varies as $(3L+2)/r$. Its derivative is $-(3L-1)/r^2$. Divide by $dn/dr=2\pi rb/\Omega$:

$$\boxed{E_f=\frac{\gamma\Omega}{b}+\frac Br\left[L-\frac{r_0^2}{16e^2r^2}(3L-1)\right]} \tag{8}$$

- The correction **raises** $E$ but **lowers** $E_f$ for $L>1/3$: the extra energy shrinks as the loop grows, so each added atom releases a little of it.
- Relative to the line term the correction is $(3-1/L)\,r_0^2/(16e^2r^2)$. For $L>1/3$ it is smaller than 0.0254 $(r_0/r)^2$.
- It falls off as $L/r^3$, so both large-loop limits of section 1 stand.

### All orders for this core

From (4), $d(rG)/dr=G-\varepsilon G'(\varepsilon)$. Use

$$\frac{dK}{dm}=\frac{\mathcal E-(1-m)K}{2m(1-m)},\qquad \frac{d\mathcal E}{dm}=\frac{\mathcal E-K}{2m}$$

to obtain

$$E_f=\frac{\gamma\Omega}{b}+\frac Br\,X,\qquad X=\frac{2}{s}\left[K(m)-\mathcal E(m)\right]. \tag{9}$$

Expanding $X$ reproduces the bracket in (8). Equation (9) serves below as a check on the truncation.

## 4. Size at the rod-loop crossover

### Inputs

Elastic constants of Si, compiled values (Oses 2018): $C_{11}=$ 165.64 GPa, $C_{12}=$ 63.94 GPa, $C_{44}=$ 79.51 GPa. The Voigt average supplies the isotropic moduli:

$$\mu=\frac{C_{11}-C_{12}+3C_{44}}5,\quad K_V=\frac{C_{11}+2C_{12}}3,\quad \nu=\frac{3K_V-2\mu}{2(3K_V+\mu)} .$$

This gives $\mu=$ 68.0 GPa and $\nu=$ 0.218.

The remaining parameters are assumed and define a model loop:

- lattice parameter $a=$ 0.54 nm; for a Frank loop on {111} in the diamond lattice $b=a/\sqrt3=$ 0.312 nm and $\Omega=a^3/8=$ 0.0197 nm³
- fault energy $\gamma=$ 0.06 J/m²
- core parameter $r_0=$ 0.3 nm, hence $\zeta=$ 0.0552 nm
- {311} rod energy $E_{rod}=$ 1 eV per atom, independent of rod size

The temperature is set to 1100 K. Then $\gamma\Omega/b=$ 0.0236 eV and $B=$ 0.265 eV nm.

### Crossover for atom exchange

A rod with constant energy per atom gives up an atom at cost $-E_{rod}$. Transfer to the loop lowers the energy once $E_f<E_{rod}$. The thin-core crossover $r^*$ solves

$$\frac{B}{r^*}\ln\frac{8r^*}{r_0}=E_{rod}-\frac{\gamma\Omega}b .$$

Take the branch $L>1$, on which $E_f$ falls with $r$, since $dE_f/dr=-B(L-1)/r^2$.

- $r^*=$ 0.846 nm, or 2.82 $r_0$
- $n^*=$ 35.6 atoms, with $n$ treated as continuous
- $L=$ 3.12
- $S=$ 3.82 × 10⁴

### Correction there

From (8), at fixed $r=r^*$:

- $E_f$ drops by 2.78 meV, which is 0.285 % of the line term.
- $S$ drops by 2.89 %. The exponential enlarges the relative change because $B/r^*$ exceeds $kT/L$.

To keep $E_f=E_{rod}$ the radius must shift. With $\delta=r_0^2(3L-1)/(16e^2r^2)$, linearise about $r^*$:

$$\Delta r=-\frac{r^*\,\delta}{L-1}. \tag{10}$$

- $\Delta r=$ −0.00355 nm
- $\Delta n=2n^*\Delta r/r^*=$ −0.299 atoms

The shift is smaller than one atom. Solving (9) without truncation gives $r^*=$ 0.8427 nm, against 0.8462 nm for the thin core.

**Answer for the model:** a crossover radius of a few $r_0$ is large enough for the thin-core formula. The reason is the coefficient in (8): $r_0^2/r^2$ comes divided by $16e^2$.

### Crossover of total energy

A second question has a second answer. At equal $n$, which defect has the lower total energy? Compare $E/n$ with $E_{rod}$:

$$\frac En=\frac{\gamma\Omega}b+\frac{2B}{r}\left[L-1+\frac{r_0^2}{16e^2r^2}(3L+2)\right].$$

- Thin core: $r_m=$ 1.44 nm and $n_m=$ 103 atoms.
- The correction raises $E/n$. Linearising gives a shift of opposite sign to (10):

$$\Delta r_m=\frac{r_m}{L-2}\,\frac{r_0^2(3L+2)}{16e^2r_m^2}= \text{+}$$

 0.00416 nm, with $L$ taken at $r_m$.

Between $n^*$ and $n_m$ a loop lowers the energy by taking atoms from a rod, although its total energy is still above that of a rod with the same $n$.

## 5. Thin core versus core parameter

Two statements about the core must be kept apart:

1. The core is thin, so terms of order $(r_0/r)^2$ are dropped.
2. The core parameter has a particular value $r_0$.

The second enters the leading logarithm. Doubling $r_0$ at fixed $r$ lowers $E_f$ by $B\ln2/r$. At $r^*$ this is 0.217 eV, more than fifty times the correction in (8).

Repeat the exchange crossover for three assumed core parameters. The last two columns give the reduction of the line term at the thin-core $r^*$, as a percentage of that term.

| $r_0$ (nm) | $r^*$ (nm) | $n^*$ | first correction, (8) | all orders, (9) |
|---|---|---|---|---|
| 0.15 | 1.11 | 61.0 | 0.0427 | 0.0427 |
| 0.3 | 0.846 | 35.6 | 0.285 | 0.284 |
| 0.6 | 0.532 | 14.1 | 2.68 | 2.58 |

- The crossover radius changes by about a factor of two over the table.
- The thin-core correction stays below one twentieth of the line term in every row.

There is also a limit on $r_0$. In (2) the ratio $L/r$ has its maximum $8/(e\,r_0)$, reached at $L=1$. A thin-core crossover therefore requires

$$r_0\le\frac{8B}{e\,(E_{rod}-\gamma\Omega/b)},$$

which is 0.799 nm for the model. Above this value the thin-core $E_f$ lies below $E_{rod}$ at every radius.

## 6. Growth beyond the crossover

Same model, $r_0=$ 0.3 nm and $T=$ 1100 K:

| $r$ (nm) | $E_f$ from (2) (eV) | lowering from (8) (meV) | $S$ from (2) |
|---|---|---|---|
| 1 | 0.894 | 1.79 | 1.25 × 10⁴ |
| 3 | 0.411 | 0.0908 | 76.3 |
| 10 | 0.172 | 0.00318 | 6.12 |

- The lowering falls faster than the line term, by the factor $r_0^2/r^2$ apart from logarithms.
- The limit for $r\to\infty$ is $S=$ 1.28, set by the fault alone.

## 7. Summary

- The thin-core assumption enters when $G(\varepsilon)$ in (4) is cut to $\ln(8/\varepsilon)-2$.
- For the core profile $\hat P=e^{-k\zeta}$ with $r_0=2e\zeta$, the first correction to $E_f$ is

$$\Delta E_f=-\frac{\mu b\,\Omega}{4\pi(1-\nu)\,r}\;\frac{r_0^2}{16e^2r^2}\left(3\ln\frac{8r}{r_0}-1\right).$$

- At the exchange crossover with the model rods it amounts to −2.78 meV and moves the crossover by less than one atom.
- The value assigned to $r_0$ moves the crossover far more than the dropped term does.
- Premises used: isotropic linear elasticity, circular prismatic loop, infinite unstressed crystal, dilute interstitials, no loop entropy.